\section*{Keeping diffused acid nonnegative: Crank-Nicolson against backward Euler}

\section{The result}

Let acid with diffusivity $D$ spread on a one-dimensional grid of cell width $dx$, with time step $dt$ and
\begin{equation}
r=\frac{D\,dt}{dx^2}.
\end{equation}
Backward Euler turns nonnegative acid into nonnegative acid for every $r$. Crank-Nicolson is guaranteed to do so for $r\le1$. Above one the guarantee is lost, but a negative value need not follow: it depends on the boundaries and on the initial profile. A line of acid $w$ cells wide, with a sharp step on each side and distant walls, becomes negative in its first Crank-Nicolson step if and only if
\begin{equation}
2\lambda^w>1-\lambda,\qquad
\lambda=\frac{1+r-\sqrt{1+2r}}{r}.
\label{eq:criterion}
\end{equation}
For one cell this means $r>3/2$; for ten cells, $r>38.2$. A single isolated step does not become negative in its first step at any $r$.

\section{The naive choice and its weak half}

Let $u_j$ be the acid in cell $j$ relative to its initial value in the line. Acid leaves a cell only through its faces, with a flux proportional to the difference between neighbours, so
\begin{equation}
\frac{du_j}{dt}=\frac{D}{dx^2}(\Delta u)_j,\qquad
(\Delta u)_j=u_{j-1}-2u_j+u_{j+1}.
\end{equation}
At a reflecting wall the difference across the wall is dropped. Averaging the right side over the old values $u$ and the new values $u'$ gives Crank-Nicolson:
\begin{equation}
\left(1-\tfrac r2\Delta\right)u'=\left(1+\tfrac r2\Delta\right)u .
\label{eq:cn}
\end{equation}

The attraction is accuracy in time. A smooth mode that should decay by $e^{-z}=1-z+z^2/2-z^3/6+\dots$ in one step is multiplied by
\begin{equation}
\frac{1-z/2}{1+z/2}=1-z+\frac{z^2}{2}-\frac{z^3}{4}+\dots,
\end{equation}
so the error per step is of order $dt^3$, and of order $dt^2$ over a fixed time. This expansion needs small $z$. A sharp step contains modes for which $z$ is not small.

The sign can be lost in the right side of (\ref{eq:cn}), which equals
\begin{equation}
(1-r)u_j+\tfrac r2(u_{j-1}+u_{j+1})
\end{equation}
in an interior cell. For $r\le1$ all its coefficients are nonnegative; at a reflecting wall the first becomes $1-r/2$, which is also safe. The left side preserves sign, by the argument given for backward Euler below. Hence $r\le1$ suffices.

This bound cannot be raised for all boundaries. Put one cell between two cells held at zero. Then $\Delta u=-2u$, and (\ref{eq:cn}) becomes $(1+r)u'=(1-r)u$, which is negative as soon as $r>1$. The explicit half has removed more acid than the cell held.

\section{How a sharp line becomes negative}

On a long line the limit is different. Define $G=(1-\frac r2\Delta)^{-1}$. Since $1+\frac r2\Delta=2-(1-\frac r2\Delta)$, one step is
\begin{equation}
u'=Cu,\qquad C=2G-1.
\label{eq:C}
\end{equation}
The response $G_j$ to a unit spike at $j=0$ obeys
\begin{equation}
(1+r)G_j-\tfrac r2(G_{j-1}+G_{j+1})=\delta_{j0}.
\end{equation}
Try $G_j=A\lambda^{|j|}$. Away from the spike, $\frac r2\lambda^2-(1+r)\lambda+\frac r2=0$. The two roots have product one, and the decaying root is the $\lambda$ in (\ref{eq:criterion}). The same quadratic can be rearranged to $r=2\lambda/(1-\lambda)^2$. At the spike, $A(1+r-r\lambda)=1$, and $1+r-r\lambda=\sqrt{1+2r}$, so
\begin{equation}
A=\frac1{\sqrt{1+2r}}=\frac{1-\lambda}{1+\lambda}.
\end{equation}
The second form follows from $1+2r=(1+\lambda)^2/(1-\lambda)^2$.

The off-diagonal elements of $C$ are $2G_j>0$. The diagonal element is $2A-1$, which is negative if and only if $r>3/2$. On a long line with reflecting walls this is the limit for arbitrary nonnegative data, and a one-cell spike far from the walls reaches it. Acid next to an absorbing wall can become negative at a smaller $r$.

Now fill $w$ cells with $u=1$. Consider a filled cell with $a$ filled cells on its left and $b$ on its right, so that $a+b=w-1$. The sum of $G_j$ over all $j$ is one. The part missing on the left is
\begin{equation}
\sum_{k>a}A\lambda^k=\frac{A\lambda^{a+1}}{1-\lambda}=\frac{\lambda^{a+1}}{1+\lambda},
\end{equation}
and likewise on the right. Equation (\ref{eq:C}) then gives
\begin{equation}
u'=1-\frac{2(\lambda^{a+1}+\lambda^{b+1})}{1+\lambda}.
\end{equation}
With $a+b$ fixed, the sum of powers is convex in $a$ and is largest at the ends of the line. The lowest filled cell is therefore an edge cell, $a=0$ and $b=w-1$:
\begin{equation}
u'_{\rm edge}=\frac{1-\lambda-2\lambda^w}{1+\lambda}.
\label{eq:edge}
\end{equation}
Outside the line $u=0$, so $u'=2Gu>0$. This proves (\ref{eq:criterion}).

For an isolated step, $w\to\infty$, the edge cell becomes $A>0$ and its empty neighbour becomes $2\lambda/(1+\lambda)=1-A$. Neither is negative, but for $r>3/2$ they are in the wrong order: the initially empty cell holds more acid than the full one. Over twenty steps at $r=60$ the computed isolated step showed no negative value; the proof here covers the first step alone.

\section{A safe first step is not a safe run}

In the second step $C^2=4G^2-4G+1$, so outside the line $u''=4(G^2-G)u$. The convolution of $G$ with itself has $j+1$ terms $\lambda^j$ between the two centres and two equal geometric tails:
\begin{align}
(G^2)_j&=A^2\lambda^j\left[j+1+\frac{2\lambda^2}{1-\lambda^2}\right]
=A^2\lambda^j\left[j+\frac{1+\lambda^2}{1-\lambda^2}\right],\\
(G^2-G)_j&=\frac{A\lambda^j}{(1+\lambda)^2}\left[(1-\lambda^2)j-2\lambda\right],
\qquad j\ge0.
\end{align}
The second line uses $A=(1-\lambda)/(1+\lambda)$. The first cell outside the line lies at distances $1,\dots,w$ from the filled cells. To sum over them, take the tail beyond $n$ and set $j=n+i$. With $\sum_{i\ge1}\lambda^i=\lambda/(1-\lambda)$ and $\sum_{i\ge1} i\lambda^i=\lambda/(1-\lambda)^2$,
\begin{align}
T_n&=\sum_{j>n}\lambda^j[(1-\lambda^2)j-2\lambda]\nonumber\\
&=\lambda^n\left[n\lambda(1+\lambda)+\frac{\lambda(1+\lambda)-2\lambda^2}{1-\lambda}\right]
=\lambda^{n+1}[1+n(1+\lambda)].
\end{align}
The required sum is $T_0-T_w$, hence
\begin{equation}
u''_{\rm out}=\frac{4\lambda(1-\lambda)}{(1+\lambda)^3}
\left\{1-\lambda^w[1+w(1+\lambda)]\right\}.
\label{eq:out}
\end{equation}
For ten cells this changes sign at $r=23.4$, well below the first-step limit of 38.2. For one cell the order is reversed, 2.41 against 1.50. Equation (\ref{eq:out}) concerns one cell in one step, so its limit is sufficient for a negative value and does not certify a longer run: for ten cells, runs of six to thirty steps already become negative near $r=21.9$.

Refining the grid does not help at fixed $dt$. Let $W=w\,dx$ and $\ell=\sqrt{D\,dt/2}$. For $dx\ll\ell$, $1-\lambda\simeq dx/\ell$ and $\lambda^w\simeq e^{-W/\ell}$, so (\ref{eq:criterion}) becomes
\begin{equation}
2e^{-W/\ell}>\frac{dx}{\ell}.
\end{equation}
The right side vanishes as $dx\to0$ while the left side stays fixed. A finer grid resolves the step better and so makes the failure easier to reach.

\section{The repair}

Weight the new values by $\theta$ and the old ones by $1-\theta$, with $0\le\theta\le1$. For the cell between two empty absorbing cells,
\begin{equation}
u'=\frac{1-2(1-\theta)r}{1+2\theta r}\,u .
\end{equation}
For any $\theta<1$ this is negative at large enough $r$. Within this family, a sign guarantee at every $r$ therefore forces $\theta=1$, which is backward Euler:
\begin{equation}
(1-r\Delta)u'=u.
\label{eq:be}
\end{equation}
To see that it is sufficient, choose the cell $i$ where $u'$ is lowest. Its neighbours are no lower, so $(\Delta u')_i\ge0$, also at a reflecting wall. Then
\begin{equation}
u'_i=u_i+r(\Delta u')_i\ge u_i\ge\min_j u_j .
\end{equation}
Replacing $r$ by $r/2$ proves that the left side of (\ref{eq:cn}) preserves sign.

The solution takes one sweep in each direction. For cells $1,\dots,N$ let $d_j=1+2r$, except $d_1=d_N=1+r$. Start with $c_0=y_0=0$ and compute
\begin{equation}
p_j=d_j-rc_{j-1},\qquad c_j=\frac r{p_j},\qquad
y_j=\frac{u_j+ry_{j-1}}{p_j}.
\end{equation}
Then set $u'_N=y_N$ and, going backwards, $u'_j=y_j+c_ju'_{j+1}$. Since $c_1=r/(1+r)<1$, each interior $p_j$ exceeds $1+r$ and keeps $c_j<1$; the last pivot exceeds one. The acid values are combined by additions and positive factors alone, so the sweeps preserve their sign too.

The price is accuracy for smooth profiles. Backward Euler multiplies a mode by $1/(1+z)=1-z+z^2-\dots$, an error of $z^2/2$ per step and of order $dt$ over a fixed time. For the most rapidly alternating grid mode, $\Delta\to-4$, the comparison is reversed:
\begin{equation}
g_{\rm CN}=\frac{1-2r}{1+2r},\qquad g_{\rm BE}=\frac1{1+4r}.
\end{equation}
At large $r$ Crank-Nicolson flips this mode and hardly damps it, whereas backward Euler removes it.

\section{A ten-nanometre acid line}

Take $D=2$ nm$^2$/s, $dx=1$ nm, a line 10 nm wide and a 60 s bake in two steps of 30 s. Then $r=2\times30/1^2=60$, $\sqrt{1+2r}=11$ and $\lambda=(61-11)/60=5/6$. With $\lambda^{10}=0.1615$, equation (\ref{eq:edge}) gives
\begin{equation}
u'_{\rm edge}=\frac{0.1667-2(0.1615)}{1.8333}=-0.085 .
\end{equation}
In the second step the brace in (\ref{eq:out}) is $1-0.1615\times19.33=-2.12$ and its prefactor is 0.0902, so the first outside cell falls to $-0.191$. Direct time stepping gives the same two values. The walls are 195 cells from the line, too far to matter here.

After 60 s the profiles, relative to the initial acid level, are:

\begin{center}
\begin{tabular}{rrrr}
$x$ (nm) & CN & BE & continuum\\
0.5 & 0.269 & 0.306 & 0.253\\
4.5 & 0.604 & 0.280 & 0.243\\
5.5 & $-0.191$ & 0.268 & 0.238\\
10.5 & 0.202 & 0.198 & 0.203
\end{tabular}
\end{center}

Here $x$ is measured from the line centre, and the continuum column is the error-function solution. The step survives because Crank-Nicolson hardly damps the short modes that make it sharp. In the extreme case, the alternating mode, its factor is $-0.983$, against $0.004$ for backward Euler; two steps restore the sign and nearly the full amplitude.

The width of the profile gives no warning. Away from the walls, summation by parts gives $\sum_j j^2(\Delta u)_j=2\sum_j u_j$, so both schemes add $2r$ to the variance per step, in cells squared. Starting from $(10^2-1)/12=8.25$ nm$^2$, both reach $8.25+2(120)=248.25$ nm$^2$, an rms width of 15.76 nm.

A nonnegative result is not necessarily accurate. The largest backward Euler error is 0.053 of the initial acid level, about a fifth of the continuum peak. With $D$, $dx$ and bake time fixed, 5 s steps reduce it to 0.008, while Crank-Nicolson is still wrong by 0.060. At 10 s Crank-Nicolson shows no negative value, yet its error is 0.22. At 15 s, $r=30$ lies between the two ten-cell limits: the first step is safe, the second reaches $-0.054$ as (\ref{eq:out}) predicts, and the fourth reaches $-0.062$. At 0.5 s, where $r=1$, Crank-Nicolson is the better scheme, with an error of 0.0002 against 0.0009. For this sharp line, then, backward Euler suits steps of several seconds. Crank-Nicolson is still the more accurate at 2 s steps, $r=4$, although its sign guarantee for every profile and boundary ends at $r=1$. In either case the time step must still be reduced until the profile settles.

\section{Quenching and the real resist}

If quencher removes acid at a fixed rate $k$, put $\kappa=k\,dt$. The explicit diagonal of Crank-Nicolson becomes $1-r-\kappa/2$, so $r+\kappa/2\le1$ suffices. Backward Euler keeps its guarantee, because at the lowest cell $(1+\kappa)u'_i\ge u_i$. Uniform acid isolates the effect of loss:
\begin{equation}
\frac{u'_{\rm CN}}u=\frac{1-\kappa/2}{1+\kappa/2},\qquad
\frac{u'_{\rm BE}}u=\frac1{1+\kappa}.
\end{equation}
For a diffusion-limited reaction with capture radius 0.5 nm, the rate constant is $4\pi D(0.5\ {\rm nm})=12.57$ nm$^3$/s. A fixed quencher density of 0.02 nm$^{-3}$ then gives $\kappa=12.57\times0.02\times30=7.54$. The factors are $-0.58$ and $0.12$, whereas the exact decay at fixed quencher density is $e^{-7.54}\simeq5\times10^{-4}$. A fixed density requires far less acid than quencher; uniform acid at 0.10 nm$^{-3}$ would use up the quencher and fall only to 0.80 of its level. Backward Euler has the right sign and a poor value, so fast quenching needs shorter steps or a separate treatment of the reaction.

These parameters are round numbers in the rough range of a post-exposure bake of a chemically amplified resist, where $D$ varies by orders of magnitude between materials. The diffusion length $\sqrt{2Dt}=15.5$ nm is far too long for printing a 10 nm line: in the model the acid peak drops to a quarter. A tenfold smaller $D$ would raise the ten-cell time-step limits tenfold, from 19 and 12 s to beyond the whole bake, though a one-cell spike would still fail above 7.5 s. One important omission is quencher. With initial acid at 0.10 nm$^{-3}$ and immobile, consumable quencher at 0.02 nm$^{-3}$ throughout, about a quarter of the acid of this isolated line survives the bake, instead of all of it. The fraction depends on the neighbouring lines: at a pitch of 20 nm all the quencher is used up and 60\% survives. Real exposure also blurs the edges. With a Gaussian blur of 3 nm standard deviation, neither 30 s Crank-Nicolson step produced a negative value, but a single 60 s step does, reaching $-0.027$ at $dx=1$ nm and $-0.030$ at $dx=0.25$ nm. For this blurred line the limit lies near 55 s and, unlike that of the sharp line, hardly depends on $dx$. Blur raises the time-step limit; it does not remove it. Acid counting noise is about 6\% in a volume of $10\times10\times30$ nm$^3$ holding 300 acids on average. For an assumed activation energy of 1 eV near 373 K, one kelvin changes $D$ by about 9\%. Concentration-dependent diffusion, evaporation and variation through the resist depth are not sized here. The numerical output below lists the remaining profiles and limits.

\section*{Table of computed values}
\begin{verbatim}
D = 2.0 nm^2/s; dx = 1.0 nm; line = 10 nm
bake = 60 s; dt = 30 s; r = 60.0
diffusion length sqrt(2 D t) = 15.49 nm
decay factor lam = 0.83333
CN edge cell, step 1, formula = -0.08528
CN edge cell, step 1, scheme = -0.08528
CN outside cell, step 2, formula = -0.19135
CN outside cell, step 2, scheme = -0.19135
highest-mode factors: CN -0.98347, BE 0.00415
rms width at 60 s: CN 15.756 nm, BE 15.756 nm
critical r by line width (first step; outside cell in second):
   1 cells: 1.500; 2.414
   2 cells: 4.000; 4.000
   3 cells: 7.008; 5.801
   5 cells: 14.263; 9.980
  10 cells: 38.225; 23.352
  20 cells: 105.892; 60.574
critical dt, first step = 19.11 s
critical dt, second step = 11.68 s
relative acid: x in nm, CN, BE, continuum
 after 30 s
   0.5: 0.1962, 0.4754, 0.3516
   4.5: -0.0853, 0.3857, 0.3253
   5.5: 0.7623, 0.3390, 0.3129
  10.5: 0.3063, 0.1779, 0.2293
  20.5: 0.0495, 0.0490, 0.0686
 after 60 s
   0.5: 0.2693, 0.3064, 0.2530
   4.5: 0.6041, 0.2797, 0.2430
   5.5: -0.1914, 0.2677, 0.2382
  10.5: 0.2016, 0.1977, 0.2028
  20.5: 0.1225, 0.0860, 0.1086
dt in s, r, lowest CN, lowest BE, final max errors CN and BE
   0.5,  1.0, 5.91e-112, 3.12e-82, 0.00016, 0.00091
   5.0, 10.0, 5.39e-38, 2.05e-27, 0.06048, 0.00781
  10.0, 20.0, 4.09e-27, 1.13e-19, 0.22016, 0.01600
  15.0, 30.0, -6.19e-02, 3.04e-16, 0.30289, 0.02472
  30.0, 60.0, -1.91e-01, 8.60e-12, 0.42952, 0.05340
isolated edge, r=60, 20 CN steps: lowest = 0.00e+00
edge blur 3.0 nm: lowest CN step 1 = 7.08e-16, whole run = 7.08e-16
acid, quencher = 0.10, 0.02 nm^-3
capture radius = 0.5 nm; rate constant = 12.57 nm^3/s
fixed-quencher loss k dt = 7.540; uniform acid CN -0.581, BE 0.117
acid surviving depletable quencher = 26.5 %
acids in 10 x 10 x 30 nm^3 = 300; Poisson noise = 5.8 %
Ea = 1.0 eV, T = 373.15 K: D changes 8.7 % per +1 K
\end{verbatim}
